\section*{Phase-Averaged Transmission Through Two Lossless Interfaces and Additive Reflection-to-Transmission Ratios}

\section{A film whose fringes average out}

In a plane-wave model, a 14 nm silicon layer between gallium nitride and diamond transmits between 39\,\% and 98\,\% of the energy of a normally incident longitudinal sound wave, depending on frequency. Averaged from 0.8 to 2.0 THz, the transmission is 0.6227. The same number follows from a calculation without interference, in which the powers of successive internal bounces are added. The fringes are strong, yet they leave no trace in this average, because the band holds exactly four of them; for a 13 nm layer the same band would give a mean 1.7\,\% higher.

The reason is general. Let two lossless interfaces have transmissions $T_1,T_2>0$ and reflections $R_j=1-T_j$, and let a lossless layer separate them. If the round-trip phase in the layer is uniformly distributed over $2\pi$, the mean transmission is
\begin{equation}
\langle T\rangle=\frac{T_1T_2}{1-R_1R_2},
\qquad
\frac{1-\langle T\rangle}{\langle T\rangle}
=\frac{R_1}{T_1}+\frac{R_2}{T_2}.
\label{main}
\end{equation}
The first formula is the incoherent multiple-reflection result. The second says that reflection-to-transmission ratios add.

\section{One interface}

``Single channel'' means that each side carries one incoming and one outgoing wave at the given frequency. There is no scattering into other angles, polarisations or frequencies. Amplitudes are normalised so that their squared moduli are energy fluxes. With incoming amplitudes $a_L,a_R$ and outgoing amplitudes $b_L,b_R$,
\begin{equation}
\begin{pmatrix}b_L\\ b_R\end{pmatrix}
=S\begin{pmatrix}a_L\\ a_R\end{pmatrix},\qquad
S=\begin{pmatrix}r&t'\\ t&r'\end{pmatrix}.
\end{equation}
Unprimed amplitudes belong to incidence from the left, primed ones to incidence from the right.

Without loss, outgoing flux equals incoming flux for every input, so $S^\dagger S=1$. For a square matrix this also gives $SS^\dagger=1$. The first column and the two rows of $S$ therefore have unit length:
\begin{equation}
|r|^2+|t|^2=1,\qquad |r|^2+|t'|^2=1,\qquad |t|^2+|r'|^2=1.
\end{equation}
Comparing the first relation with the second gives $|t|=|t'|$; comparing it with the third gives $|r|=|r'|$. Each interface thus has one $T=|t|^2$ and one $R=|r|^2=1-T$, valid from both sides. Reciprocity, $t=t'$, has not been assumed.

\section{Coherent transmission of two interfaces}

Send a wave of unit flux from the left. Let $A$ be the right-going amplitude just after interface 1, and $B$ the left-going amplitude arriving back there. The layer has thickness $d$ and wavenumber $k$, and the time factor is $e^{-i\omega t}$, so each crossing contributes $e^{ikd}$. Then
\begin{equation}
A=t_1+r_1'B,\qquad B=r_2e^{2ikd}A .
\end{equation}
Substituting the second equation into the first and solving for $A$ gives
\begin{equation}
A=\frac{t_1}{1-r_1'r_2e^{2ikd}} .
\end{equation}
The transmitted amplitude is $t_2e^{ikd}A$. Define
\begin{equation}
\rho=\sqrt{R_1R_2},\qquad
\theta=2kd+\arg r_1'+\arg r_2 ,
\end{equation}
so that $r_1'r_2e^{2ikd}=\rho e^{i\theta}$. Taking the squared modulus,
\begin{equation}
T(\theta)=\frac{T_1T_2}{|1-\rho e^{i\theta}|^2}
=\frac{T_1T_2}{1+\rho^2-2\rho\cos\theta}.
\label{airy}
\end{equation}
Since both $T_j$ are positive, $\rho<1$ and the denominator never vanishes.

\section{What the phase average removes}

The denominator can be expanded in the number of round trips:
\begin{equation}
\frac{1}{|1-\rho e^{i\theta}|^2}
=\sum_{m=0}^{\infty}\sum_{l=0}^{\infty}
\rho^{m+l}e^{i(m-l)\theta}.
\end{equation}
The double series converges absolutely, so its terms may be regrouped by $n=m-l$. For $n\ge0$, put $m=l+n$. The coefficient of $e^{in\theta}$ is
\begin{equation}
\sum_{l=0}^{\infty}\rho^{2l+n}=\frac{\rho^n}{1-\rho^2}.
\end{equation}
Exchanging $m$ and $l$ gives the same coefficient for $e^{-in\theta}$. Each pair with $\pm n$ adds to a cosine, and
\begin{equation}
T(\theta)=\frac{T_1T_2}{1-\rho^2}
\left[1+2\sum_{n=1}^{\infty}\rho^n\cos n\theta\right].
\label{harmonics}
\end{equation}

Over a full period every cosine averages to zero. What remains is $T_1T_2/(1-\rho^2)$, which is the first formula in \eqref{main} because $\rho^2=R_1R_2$.

The surviving terms have $m=l$: each is the power of one partial wave. The removed terms are interference between partial waves with different numbers of round trips. Direct addition of powers confirms this reading. The first emerging contribution is $T_1T_2$, and each further round trip multiplies it by $R_2R_1$:
\begin{equation}
T_1T_2\left(1+R_1R_2+R_1^2R_2^2+\cdots\right)
=\frac{T_1T_2}{1-R_1R_2}.
\end{equation}

\section{Additivity and its limits}

Because the system is lossless at each phase, $\langle R\rangle=1-\langle T\rangle$. Hence
\begin{equation}
\frac{\langle R\rangle}{\langle T\rangle}
=\frac{1-R_1R_2-T_1T_2}{T_1T_2}.
\end{equation}
Insert $T_1T_2=(1-R_1)(1-R_2)=1-R_1-R_2+R_1R_2$ in the numerator:
\begin{align}
1-R_1R_2-T_1T_2&=R_1+R_2-2R_1R_2\nonumber\\
&=R_1(1-R_2)+R_2(1-R_1)\nonumber\\
&=R_1T_2+R_2T_1 .
\end{align}
Division by $T_1T_2$ gives the second formula in \eqref{main}. Since $R_j/T_j=1/T_j-1$, an equivalent form is
\begin{equation}
\frac1{\langle T\rangle}=\frac1{T_1}+\frac1{T_2}-1 .
\label{inverse}
\end{equation}
Inverse transmissions themselves do not add; the final $-1$ must be kept.

For weak reflection, $\langle R\rangle\simeq R_1+R_2$ to first order. For two nearly opaque interfaces the $-1$ in \eqref{inverse} is negligible, and $\langle T\rangle\simeq T_1T_2/(T_1+T_2)$. Two equal barriers then transmit half as much as one, far more than the single-pass product $T_1^2$. The difference comes from the many later bounces. In this limit the coherent curve has narrow peaks, so a numerical average must resolve them.

\subsection{The quantity to average}

The mean of the ratio is different from the ratio of means. From \eqref{airy}, the phase mean of $1/T$ is $(1+R_1R_2)/(T_1T_2)$. Subtracting 1 and using the expansion of $T_1T_2$ above,
\begin{equation}
\left\langle\frac RT\right\rangle
=\frac{1+R_1R_2-T_1T_2}{T_1T_2}
=\frac{R_1+R_2}{T_1T_2}.
\end{equation}
This exceeds the additive value by $2R_1R_2/(T_1T_2)$. The logarithm behaves differently again. From $-\ln|1-\rho e^{i\theta}|^2=2\sum_{n\ge1}\rho^n\cos(n\theta)/n$, its phase mean is $\langle\ln T\rangle=\ln(T_1T_2)$. In linear heat transport the flux is proportional to $T$, so $T$ is the quantity to average.

\subsection{A third interface}

Let the first two interfaces form a lossless scatterer with transmission $T_{12}$ at fixed first phase. Averaging over an independent, uniform second phase gives, by \eqref{main},
\begin{equation}
\frac{T_{12}T_3}{1-(1-T_{12})R_3}
=\frac{T_{12}T_3}{T_3+R_3T_{12}}
=\frac{T_{12}}{1+gT_{12}},\qquad g=\frac{R_3}{T_3}.
\end{equation}
The reflection phase of the pair depends on the first layer, but it merely shifts a uniform variable. The last expression has second derivative $-2g/(1+gT_{12})^3$ with respect to $T_{12}$. It is concave when $g>0$, so if $T_{12}$ varies, its mean over the first phase is less than
\begin{equation}
\frac{\langle T_{12}\rangle}{1+g\langle T_{12}\rangle}
=\frac{1}{1/\langle T_{12}\rangle+g},
\end{equation}
which is the additive prediction. For three interfaces with $T_j=0.5$, the coherent mean is 0.2236, whereas the additive law gives $1/(1+3)=0.25$. A multilayer code may therefore not replace a coherent average by a sum of ratios merely because all phases are uniform. The sum does apply if powers, instead of amplitudes, are combined at every stage.

\section{Incomplete phase averaging}

Suppose $\theta$ is uniform over a window of width $W$ centred at $\theta_c$. Then
\begin{equation}
\langle\cos n\theta\rangle_W
=\cos(n\theta_c)\,\frac{\sin(nW/2)}{nW/2}.
\label{window}
\end{equation}
Its modulus is at most $2/(nW)$. Inserting this in \eqref{harmonics}, and writing $\langle T\rangle$ for the full-period mean,
\begin{equation}
\left|\frac{\langle T\rangle_W}{\langle T\rangle}-1\right|
\le\frac4W\sum_{n=1}^{\infty}\frac{\rho^n}{n}
=\frac4W\ln\frac1{1-\rho}.
\label{bound}
\end{equation}
The error vanishes when $W$ is a multiple of $2\pi$. Otherwise, many fringes or weak internal reflection keep it small.

Uneven thickness also averages the phase, even at one frequency $f$. Assume lateral patches wide enough for each to act as a flat film, with Gaussian thickness deviations of standard deviation $\sigma_d$. For sound speed $v$ in the layer, $2kd=4\pi fd/v$, so the phase spread is $s=4\pi f\sigma_d/v$. The Gaussian average of $e^{in\delta\theta}$ is $e^{-n^2s^2/2}$. Harmonic $n$ in \eqref{harmonics} is reduced by this factor.

\section{Silicon between gallium nitride and diamond}

\subsection{Interface transmissions}

At normal incidence an isotropic elastic medium carries longitudinal waves without coupling them to transverse ones. A displacement $u$ travelling to the right produces stress $i\omega Zu$, where $Z$ is density times sound speed; for a left-going wave the sign is reversed. For incidence from medium $a$ on medium $b$, let $q$ and $\tau$ be the reflected and transmitted displacement amplitudes. Continuity of displacement and stress requires
\begin{equation}
1+q=\tau,\qquad Z_a(1-q)=Z_b\tau .
\end{equation}
Eliminating $\tau$ gives $q=(Z_a-Z_b)/(Z_a+Z_b)$. Incident and reflected waves share the same $Z$, so $R=q^2$ and
\begin{equation}
T=1-q^2=\frac{4Z_aZ_b}{(Z_a+Z_b)^2}.
\end{equation}

The model inputs are rough typical densities and speeds, which give $Z=48.80$, 19.57 and 63.00 MPa\,s/m for GaN, silicon and diamond. The digits are kept only to compare calculations with the same inputs; they do not express the accuracy for a real sample. The silicon speed, for example, depends on direction: about 9360 m/s along [111] in place of 8400 m/s would raise the mean transmission found below from 0.62 to 0.68. Thus
\begin{align}
T_1&=\frac{4(48.80)(19.57)}{(68.37)^2}\simeq0.817,
&\frac{R_1}{T_1}&=0.2236,\nonumber\\
T_2&=\frac{4(19.57)(63.00)}{(82.57)^2}\simeq0.723,
&\frac{R_2}{T_2}&=0.3824.
\end{align}
The ratios sum to 0.6060, so $\langle T\rangle=1/1.6060=0.6227$. The first three bounce contributions are 0.5912, 0.0299 and 0.0015. The first two already supply 0.6211.

\subsection{Fringes and band averages}

Seen from silicon, both neighbours have larger $Z$. Both internal reflection amplitudes are therefore negative, their product is positive, and $\theta=2kd$. One fringe spans
\begin{equation}
\Delta f=\frac{v}{2d}
=\frac{8400\ \mathrm{m/s}}{2(14\ \mathrm{nm})}=0.300\ \mathrm{THz}.
\end{equation}
The band from 0.8 to 2.0 THz contains four fringes, a whole number. Solving the continuity equations for all three media and averaging over this band gives 0.62267, equal to the bounce sum to the digits shown.

With $\rho=0.2248$, the extremes of \eqref{airy} are $\langle T\rangle(1\mp\rho)/(1\pm\rho)$, or 0.394 and 0.984. The maximum equals the transmission of direct GaN--diamond contact. At $2kd=2\pi m$, with integer $m$, the layer multiplies displacement and stress by the same sign, so it drops out of the matching conditions.

The band from 1.0 to 2.0 THz contains 3.33 fringes, and its mean is 0.602, or 3.3\,\% below the full-period mean. Here $W=20.9$, and \eqref{bound} permits at most 4.9\,\%. The centre, 1.5 THz, is a transmission maximum. By \eqref{window}, the first harmonic contributes $-3.7\,\%$ and the second $+0.4\,\%$, which accounts for the deficit.

At 1.4 THz a perfectly even film has $T=0.464$. A thickness spread of 1 nm, with mean thickness held at 14 nm, gives $s=2.09$ and reduces the first harmonic by $e^{-s^2/2}=0.11$. Since $\cos\theta=-0.5$ at the mean thickness, the average is
\begin{equation}
0.6227\,[1-0.2248(0.11)]\simeq0.607 .
\end{equation}
At this frequency, the thickness spread brings the transmission within 3\,\% of the incoherent value. At lower frequencies $s$ is smaller, and more of the fringe pattern survives.

\subsection{Heat carried by the channel}

In a length $L$, a channel has $L\,dk/2\pi$ right-going modes in $dk$. Each carries energy flux $v_ghfn/L$, where $v_g=2\pi\,df/dk$ is the group velocity and $n$ the Bose occupation. The product is $hfn\,df$: the velocity cancels. For a small temperature difference, the conductance per channel is
\begin{equation}
G=\int hf\,\frac{\partial n}{\partial T_K}\,T(f)\,df,
\qquad
hf\frac{\partial n}{\partial T_K}
=k_B\frac{x^2e^x}{(e^x-1)^2},
\end{equation}
with temperature $T_K$ and $x=hf/(k_BT_K)$. For small $x$ the weight is $k_B(1-x^2/12+\cdots)$. At 400 K and 2 THz, $x\simeq0.24$, so the weight is flat to about 0.5\,\%. Both the coherent integral and the bounce result give 10.29 pW/K for the four-fringe band. A strongly varying weight would not sample the phase uniformly and could leave a fringe contribution.

\section{Use for a real bonded interface}

The geometry resembles a GaN transistor layer bonded to diamond through a thin silicon interlayer. A thickness of order 10 nm is realistic; the crystalline, uniform layer is an idealisation, since a bonded layer may be amorphous or defective. One important departure from the model is oblique incidence. In GaN, longitudinal waves with $\sin\alpha>8000/18000$, where $\alpha$ is the angle from the normal, have no propagating longitudinal wave in diamond. For isotropic incidence they carry $1-(8/18)^2=80\,\%$ of the longitudinal flux. Conversion to transverse waves can still carry some of that energy, but only up to a second limit. With a transverse speed of about 12800 m/s, diamond has no propagating wave of either kind for $\sin\alpha>8000/12800$, which applies to about 61\,\% of the longitudinal flux. The 80\,\% is therefore not itself a correction to the conductance.

Other neglected effects have these sizes:
\begin{itemize}
\item \textit{Scattering in the layer.} If a fraction $a=e^{-d/\ell}$ of the power survives each crossing, the phase-averaged unscattered transmission is $T_1T_2a/(1-R_1R_2a^2)$. An assumed mean free path $\ell=200$ nm gives 0.577, a change of $-7.4\,\%$. Scattered energy may still cross, so this is not the total heat transmission. The missing power is no longer all reflection, and the additive law does not apply.
\item \textit{Interface roughness.} If the height varies gradually on the scale of the wavelength, a Gaussian height deviation of 0.3 nm gives reflected waves a random phase $2kh$, where $h$ is the local height. At 1.4 THz, $1-e^{-(2k\sigma_h)^2}=33\,\%$ of the internal reflection becomes diffuse, with $\sigma_h=0.3$ nm. This figure measures power removed from the specular direction, not power lost to transmission; the same formula gives 99\,\% for the 1 nm thickness spread treated above. The lateral scale of the height variation decides its effect. For very wide patches the deflection angles are small, each patch acts as a flat film, and the roughness is simply a thickness spread. For shorter lateral scales the power reaches angles where mode conversion and critical angles matter, and the single-channel model fails.
\item \textit{Lattice dispersion.} Multiplying each $Z$ by $\sqrt{1-(f/f_{\rm top})^2}$, with rough top frequencies $f_{\rm top}$ of 10, 12 and 36 THz for GaN, silicon and diamond, changes $\langle T\rangle$ by $-0.4\,\%$ at 2 THz. This estimate leaves the phase unchanged and does not treat the interface bonds separately. In a model of atomic chains with the same $Z$ and $f_{\rm top}$, the change at 2 THz lies between $-1.1\,\%$ and $+0.4\,\%$ when each interface spring has a stiffness between those of its two neighbours. Weak bonds matter more: interface springs half as stiff as those of the softer neighbour lower $\langle T\rangle$ by about 16\,\% at 2 THz, 8\,\% at 1.4 THz and 3\,\% at 0.8 THz.
\end{itemize}

The band carries about 0.8\,\% of the longitudinal heat below 10 THz when modes are counted as $f^2$, and about 0.6\,\% when they are counted as $k^2$ with a sinusoidal dispersion ending at 10 THz. The value 0.62 therefore belongs in a mode-resolved calculation, as the transmission of longitudinal waves close to normal incidence in this band. At $10^\circ$ from the normal in GaN, an isotropic elastic model with transverse speeds of 4150, 5840 and 12800 m/s for GaN, silicon and diamond still transmits about 0.62 of the energy, but some 8\,\% of the transmitted part is then transverse; a silicon transverse speed near 5000 m/s raises this to about 10\,\%. The value 0.62 should not multiply the total phonon flux. For each such channel, \eqref{main} may replace the fringe calculation when loss and mode conversion are small and one of two conditions holds: the spectral weight is nearly constant over the band and the bound in \eqref{bound} lies below the permitted error, or the thickness spread suppresses the harmonics. The input and result values are collected in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
GaN: density 6100 kg/m3, speed 8000 m/s, Z 48.80 MPa s/m
Si: density 2330 kg/m3, speed 8400 m/s, Z 19.57 MPa s/m
diamond: density 3500 kg/m3, speed 18000 m/s, Z 63.00 MPa s/m
Si interlayer thickness: 14.0 nm
Temperature: 400 K
Band: 0.8 to 2.0 THz
Fringe spacing in frequency: 0.300 THz
Fringes in band: 4.00
GaN/Si: T1 = 0.8173, R1 = 0.1827, R1/T1 = 0.2236
Si/diamond: T2 = 0.7234, R2 = 0.2766, R2/T2 = 0.3824
rho = sqrt(R1 R2): 0.2248
First three bounce contributions: 0.59119, 0.02988, 0.00151
Sum of ratios R1/T1 + R2/T2: 0.6060
Transmission from bounce sum: 0.62267
Band mean of solved wave problem: 0.62267
Ratio (1-T)/T from band mean: 0.6060
Coherent extremes: min 0.3941, max 0.9839
Direct GaN/diamond contact, T: 0.9839
Phase mean of the ratio R/T: 0.7770
exp(phase mean of ln T): 0.5912
Band 1.0 to 2.0 THz: fringes 3.33, mean T 0.60206
  relative error -3.31 %, bound 4.86 %
At 1.4 THz, even film: T = 0.4635
  thickness spread 1.0 nm: phase spread 2.094 rad, mean T = 0.6070
One-channel conductance, coherent: 10.291 pW/K
One-channel conductance, bounce sum: 10.291 pW/K
Three interfaces, each T = 0.50: coherent mean 0.2236, additive law 0.2500
Neglected effects:
  assumed mean free path 200 nm: unscattered T 0.5766, change -7.4 %
  roughness 0.3 nm at 1.4 THz: diffuse part of internal reflection 33 %
  rough top frequencies (THz): GaN 10, Si 12, diamond 36
  dispersion estimate at 2.0 THz: T 0.6204, change -0.37 %
  GaN longitudinal flux with no propagating longitudinal wave in diamond: 80 %
  band share of longitudinal heat below 10 THz (Debye count): 0.80 %
\end{verbatim}
